# WKB Action of an Image-Rounded Barrier by Sine-Mapped Gauss-Legendre Quadrature

## Result

An electron tunnels from a metal into a dielectric through a barrier tilted by the field and rounded by the image force. Let $a<b$ be its classical turning points, $c=(a+b)/2$ and $h=(b-a)/2$. With $x=c+h\sin\theta$ the WKB action becomes

$$
S=\int_a^b\sqrt{2m(V-E)}\,dx=\sqrt{2mF}\,h^2\int_{-\pi/2}^{\pi/2}\frac{\cos^2\theta}{\sqrt{c+h\sin\theta}}\,d\theta ,\qquad D\simeq e^{-2S}.
$$

The integrand in $\theta$ is analytic on the closed interval, so the error of an $n$-point Gauss-Legendre rule falls geometrically with $n$. In $x$ the same rule has an error of order $n^{-3}$. The substitution removes the square roots at the turning points but not the image singularity at $x=0$, which lies outside the interval. That singularity sets the convergence rate and slows the method at weak field.

## Barrier and turning points

The algebra is in atomic units. The metal fills $x<0$, $F>0$ is the force on the electron, $\varepsilon$ the relative permittivity in the image term, and $m$ the tunnelling mass. An electron at $x$ is attracted by its image at $-x$ with force $1/[\varepsilon(2x)^2]$. Integrating from $x$ to infinity gives the energy $-1/(4\varepsilon x)$. With barrier height $\phi$ and electron energy $E$, both measured from the metal's Fermi level, and $W=\phi-E$,

$$
V-E=W-Fx-\frac{1}{4\varepsilon x}.
$$

This assumes a planar electrode, a uniform field, a classical image in one electrode and a parabolic band. To factor it, expand

$$
\frac{F(x-a)(b-x)}{x}=F(a+b)-Fx-\frac{Fab}{x}.
$$

The two expressions agree if $a+b=W/F$ and $ab=1/(4\varepsilon F)$. Hence

$$
c=\frac{W}{2F},\qquad h=\sqrt{c^2-ab}=\frac{\sqrt{W^2-F/\varepsilon}}{2F}.
$$

A barrier exists if $W>\sqrt{F/\varepsilon}$; the right-hand side is the image lowering of the barrier top.

## The substitution

Since $x-a=h(1+\sin\theta)$ and $b-x=h(1-\sin\theta)$, their product is $h^2\cos^2\theta$. On the interval $\cos\theta\ge0$, so its root is $h\cos\theta$. The differential $dx=h\cos\theta\,d\theta$ supplies a second cosine:

$$
\sqrt{2m(V-E)}\,dx=\sqrt{2mF}\,\frac{h\cos\theta}{\sqrt{x}}\,h\cos\theta\,d\theta ,
$$

which is the stated result.

Two limits check the factors. Without the image, $\varepsilon\to\infty$, $a\to0$, $b\to W/F$, and direct integration gives

$$
S\to\sqrt{2m}\int_0^{W/F}\sqrt{W-Fx}\,dx=\frac{2\sqrt{2m}\,W^{3/2}}{3F}.
$$

Just below the barrier top, $h\ll c$, the denominator is nearly $\sqrt c$ and $\int\cos^2\theta\,d\theta=\pi/2$, so $S\to\pi\sqrt{2mF}\,h^2/(2\sqrt c)$. The action then vanishes in proportion to $h^2$, hence linearly in the energy below the top.

The derivative with respect to energy comes from the same nodes. The moving limits contribute nothing, because the integrand vanishes there:

$$
\frac{dS}{dW}=\sqrt{\frac m2}\int_a^b\frac{dx}{\sqrt{V-E}}
=\sqrt{\frac{m}{2F}}\int_{-\pi/2}^{\pi/2}\sqrt{c+h\sin\theta}\,d\theta .
$$

Here the integrand in $x$ diverges at both ends, and the cosine from $dx$ cancels the divergence.

## Pseudocode, cost and stability

```
once: (t[i], w[i]) = GaussLegendre(n) on [-1,1]
      s[i] = sin(pi*t[i]/2);  q[i] = 1 - s[i]^2

ACTION(W, F, eps, m):
    g = sqrt(F/eps)
    if W <= g: return "no barrier"
    r = sqrt((W-g)*(W+g))
    b = (W+r)/(2F);  a = 1/(4*eps*F*b)
    c = W/(2F);      h = r/(2F)
    A = 0;  B = 0
    for each i:
        x = c + h*s[i]
        A += w[i]*q[i]/sqrt(x)
        B += w[i]*sqrt(x)
    S    = sqrt(2*m*F)*h^2*(pi/2)*A
    dSdW = sqrt(m/(2F))*(pi/2)*B
    return S, dSdW, a, b
```

The factor $\pi/2$ comes from $\theta=\pi t/2$. The trigonometric tables do not depend on the barrier, so each new energy or field costs one square root, one division and a few multiplications per node.

Three subtractions need care. The formula $a=(W-r)/(2F)$ loses digits when $r\approx W$, so $a$ is taken from the product $ab$. Near the top, $W^2-g^2$ loses relative accuracy, and factoring it does not help, because $g$ is already rounded. This is harmless for the absolute error of $S$, which itself tends to zero there. Very close to $x=a$, the sum $c+h\sin\theta$ has a relative rounding error of up to roughly $c/a$ times the machine precision. The nodes of the rule lie far enough from $a$ that this hardly affects $S$. If $x$ itself is needed accurately near $a$, use

$$
x=a+2h\sin^2\!\left(\frac{\theta+\pi/2}{2}\right),
$$

which follows from $1+\sin\theta=1-\cos(\theta+\pi/2)$.

Accuracy should be judged by the absolute error of $S$, because $\delta D/D\simeq-2\,\delta S$.

## Why the rule in $x$ converges slowly

Let $G$ be the $n$-point result for $I=\int_{-1}^1f(t)\,dt$. First take $f=1/(z-t)$. The function $[1-P_n(t)/P_n(z)]/(z-t)$ is a polynomial in $t$ of degree $n-1$. It is integrated exactly by the rule and equals $1/(z-t)$ at the nodes, where $P_n(t)=0$. The remainder is therefore

$$
\frac{1}{P_n(z)}\int_{-1}^1\frac{P_n(t)}{z-t}\,dt=\frac{2Q_n(z)}{P_n(z)},
$$

with $Q_n$ the Legendre function of the second kind. Cauchy's formula builds a general $f$ from such terms:

$$
I-G=\frac{1}{2\pi i}\oint f(z)\,\frac{2Q_n(z)}{P_n(z)}\,dz ,
$$

taken anticlockwise around $[-1,1]$.

For the rule in $x=c+ht$, the integrand is $\sqrt{2mF}\,h^2\sqrt{1-t^2}/\sqrt{c+ht}$. Near $t=1$ it has the form $g\sqrt{1-t}$. Put $N=n+\tfrac12$ and $z=1+s^2/(2N^2)$. At large $N$ Legendre's equation becomes $y''+y'/s=y$, the modified Bessel equation of order zero. The regular solution with value 1 at $s=0$ gives $P_n\simeq I_0(s)$. The decaying one, with the logarithm $-\ln s$ of $Q_n$, gives $Q_n\simeq K_0(s)$.

Now wrap the contour around the cut $z>1$. Above it $\sqrt{1-z}=-i\sqrt{z-1}$, below it $+i\sqrt{z-1}$, and the difference is $-2i\sqrt{z-1}$. With $\sqrt{z-1}=s/(\sqrt2N)$ and $dz=s\,ds/N^2$, this endpoint contributes

$$
-\frac{2g}{\pi}\int\sqrt{z-1}\,\frac{K_0}{I_0}\,dz=-\frac{\sqrt2\,g}{\pi N^3}J,\qquad J=\int_0^\infty s^2\frac{K_0(s)}{I_0(s)}ds\simeq0.647 .
$$

At $t=1$, $g=\sqrt{2mF}\,h^2\sqrt2/\sqrt b$; at $t=-1$, $b$ is replaced by $a$. Adding both ends,

$$
G-S\simeq\sqrt{2mF}\,h^2\,\frac{2J}{\pi}\,\frac{a^{-1/2}+b^{-1/2}}{(n+\frac12)^3}.
$$

The plain rule thus overestimates $S$ at leading order, mostly because of the inner turning point when $a\ll b$. The law needs the endpoint scale $1/(2N^2)$ to be small against $a/h$, the distance in $t$ from the inner endpoint to the image singularity.

## What sets the rate of the sine rule

In $t=2\theta/\pi$ the integrand is $f=\cos^2\theta/\sqrt{c+h\sin\theta}$, and $S=\sqrt{2mF}\,h^2(\pi/2)\int f\,dt$. It is singular where $\sin\theta=-c/h$. Since $\sin(-\pi/2+iy)=-\cosh y$, the nearest such points are

$$
t_0=-1\pm\frac{2i}{\pi}y_0,\qquad \cosh y_0=\frac ch .
$$

Write $z=\cosh u$ with $\mathrm{Re}\,u>0$. Setting $y=\chi/\sqrt{\sinh u}$ turns Legendre's equation into $\chi''=[N^2-1/(4\sinh^2u)]\chi$. At large $N$, $P_n$ grows as $e^{Nu}$ and $Q_n$ decays as $e^{-Nu}$, with the same prefactor $1/\sqrt{\sinh u}$. Matching to $K_0(s)/I_0(s)\to\pi e^{-2s}$, where $s\simeq Nu$ near the endpoint, fixes the constant:

$$
\frac{Q_n}{P_n}\simeq\pi e^{-(2n+1)u}.
$$

Take the upper point and let $\cosh u_0=t_0$. There $\cos\theta_0=i\sinh y_0$, so the radicand is $i(\pi/2)h\sinh y_0\,(z-t_0)$ to first order, and

$$
f\simeq B\,[i(z-t_0)]^{-1/2},\qquad B=-\frac{\sinh^2y_0}{\sqrt{\pi h\sinh(y_0)/2}} .
$$

The root is positive when $t_0$ is approached from directly below, where the radicand is positive. Run the cut along $u=u_0+s$, $s>0$, so that $z-t_0\simeq s\sinh u_0$. The contour comes in on the right of the cut, where $f=Be^{-i\pi/4}(s\sinh u_0)^{-1/2}$, and leaves on the left, where $f$ has the opposite sign. The contribution is

$$
\frac{-2}{2\pi i}\,Be^{-i\pi/4}\sqrt{\sinh u_0}\;2\pi e^{-(2n+1)u_0}\int_0^\infty\frac{e^{-(2n+1)s}}{\sqrt s}\,ds .
$$

The last integral is $\sqrt{\pi/(2n+1)}$, and $-2e^{-i\pi/4}/i=2e^{i\pi/4}$. Adding the conjugate point doubles the real part:

$$
S-G\simeq2\pi\sqrt{2mF}\,h^2B\sqrt{\frac{\pi}{2n+1}}\;\mathrm{Re}\!\left[e^{i\pi/4}\sqrt{\sinh u_0}\,e^{-(2n+1)u_0}\right].
$$

This is the leading term at large $n$. The error oscillates in sign under an envelope that shrinks by about $e^{-2\mathrm{Re}\,u_0}$ per added node.

For a weak field, use $\tanh^2(y_0/2)=(c-h)/(c+h)=a/b$, hence $y_0\simeq2\sqrt{a/b}$. Near $t=-1$ put $u_0=i\pi-v$; then $-1-v^2/2\simeq-1+2iy_0/\pi$, so $v^2\simeq-4iy_0/\pi$. The real part of $u_0$ is $|v|/\sqrt2$:

$$
\mathrm{Re}\,u_0\simeq\sqrt{\frac{2y_0}{\pi}}\simeq\frac{2}{\sqrt\pi}\left(\frac ab\right)^{1/4},\qquad \frac ab\simeq\frac{F}{4\varepsilon W^2}.
$$

To keep the same decay exponent, $n$ must grow roughly as $F^{-1/4}$ at fixed $W$ and $\varepsilon$. For a fixed relative error of $S$ the growth is slower and finally reverses, because $S$ itself grows roughly as $1/F$ and the triangular barrier it approaches has an analytic integrand in $\theta$.

## Worked example

The case is injection from a metal into carbon-doped silica (SiCOH), with rough typical values: $\phi=3.0$ eV, $\varepsilon=2.1$ (optical), $m=0.5$ electron masses, a field of 5 MV/cm and a film of 200 angstrom. The electron starts at the Fermi level, so $W=\phi$.

The image lowering is 0.5855 eV, and the force is 0.05 eV per angstrom. In these units $r=\sqrt{3^2-0.5855^2}=2.9423$ eV, so $b=(3+2.9423)/0.1=59.42$ angstrom (5.94 nm), $c=3/0.1=30.00$ angstrom, $h=29.42$ angstrom and $a=0.577$ angstrom. The exit lies inside the film.

The sine rule gives $S=23.585$, in agreement with high-precision quadrature of the definition in $x$. Thus $2S=47.17$ and $D=3.3\times10^{-21}$. The triangular barrier has $S=25.098$; image rounding therefore raises $D$ by $e^{2(25.098-23.585)}\approx21$.

Relative errors of $S$ are:

| $n$ | rule in $x$ | sine rule |
|---|---|---|
| 8 | $3.0\times10^{-3}$ | $4.6\times10^{-5}$ |
| 16 | $4.7\times10^{-4}$ | $2.1\times10^{-7}$ |
| 32 | $5.4\times10^{-5}$ | $2.8\times10^{-12}$ |

A relative error of $10^{-6}$ takes 121 nodes in $x$ and 15 in $\theta$. At $n=16$ the relative error of $D$ is $2\times23.6\times4.7\times10^{-4}\approx2\%$ for the plain rule and about $10^{-5}$ for the sine rule. For a single estimate of leakage even 2% is harmless; the gain matters when many energies and fields are evaluated or differentiated.

The error laws hold here. The plain error is 1.0038 times its predicted value at $n=100$ and 1.0009 times at $n=200$. For the sine rule at $n=24$, $S-G$ is $2.41\times10^{-8}$ against a predicted $2.33\times10^{-8}$. The rate is $\mathrm{Re}\,u_0=0.358$, with 0.354 from the weak-field form, so each added node about halves the envelope.

## From action to current

For free electrons in the electrode, and $D$ depending on the normal energy $E$ alone, the current density is $2/(2\pi)^3$ times the integral of $v_xfD$ over momentum. Here $v_x\,dk_x=dE$, and the transverse element is $2\pi\,dE_\perp$. Integrating the Fermi function over $E_\perp$ gives $kT\ln(1+e^{-E/kT})$, so

$$
j=\frac{1}{2\pi^2}\int D(E)\,kT\ln\!\left(1+e^{-E/kT}\right)dE .
$$

Return flow is neglected, since the applied voltage is 10 V. A few $kT$ above the Fermi level the supply falls as $e^{-E/kT}$, while $D$ rises roughly as $e^{2E\,dS/dW}$. The integrand therefore decays there if $2kT\,dS/dW<1$; this number is 0.66 at 300 K and 0.83 at 378 K. At the Fermi level itself the supply falls more slowly, with logarithmic slope $-1/(2kT\ln2)\simeq-0.72/kT$, so the integrand peaks within $kT$ of that level, below it at 300 K and above it at 378 K. The integral up to the barrier top gives $8.1\times10^{-14}$ A/cm² at 0 K, $1.9\times10^{-13}$ at 300 K and $3.8\times10^{-13}$ at 378 K. Emission over the top at 378 K is about $10^{-25}$ A/cm², negligible for this barrier and field.

The tunnel currents above use the normal energy alone. If transverse momentum is conserved and the film mass is isotropic, with $m$ in electron masses, a transverse energy $E_\perp$ in the electrode raises the effective barrier by $(1/m-1)E_\perp$. This multiplies the current by $m$, so the values above are halved for $m=0.5$.

## Reading the numbers for a real film

The field is about 0.7 of a rough breakdown field of 7 MV/cm, so this is a stress condition. The model leaves out traps, which real SiCOH films contain. A trap that divides the action in half makes each hop scale as $e^{-S}$ instead of $e^{-2S}$, a gain of $e^S\approx2\times10^{10}$ per path. The density, energy and occupation of traps reduce the gain in current, but the computed current should not be taken as a prediction of measured leakage. Trapped electrons also act the other way: a sheet of $10^{12}$ per cm² at mid-film, at fixed voltage and static permittivity 2.7, lowers the cathode field by 0.34 MV/cm and multiplies $D$ by 0.028.

Other inputs, changed one at a time, move $D$ as follows. A barrier height of 2.7 eV multiplies it by about 1700, and one of 3.3 eV by 0.0004. A field 10% higher multiplies it by about 93, and one 10% lower by 0.004. A mass of 0.4 multiplies it by about 145, and a mass of 0.6 by 0.011. Using the static permittivity in the image term gives 0.55, and adding the images in the second electrode gives 1.03. A direct solution of the Schrödinger equation, with one mass throughout, a metal band floor 7 eV below the Fermi level and no reflection at the second electrode, gives 1.21 times $e^{-2S}$. Coherent reflection there would make the factor oscillate with film thickness, by roughly $\pm10\%$ to $\pm40\%$ depending on the mass in the metal and on whether the image of the second electrode rounds the step. This needs an ideally flat interface and an electron that crosses the remaining 14 nm without scattering; scattering in a real film damps the oscillation. Without that reflection, the factor still depends on the metal: it goes from 1.50 to 0.99 as the floor is moved from 4 to 11 eV below the Fermi level, and it is 1.60 for a 7 eV floor with the free-electron mass in the metal and $\psi'/m$ continuous at the interface (0.89 if $\psi'$ itself is matched). About 5% of the action comes from within 3 angstrom of the metal, where a classical image is doubtful; that is 2.3 in the exponent, or a factor of ten if it were all removed. The barrier height, the local field, the mass and the traps thus matter far more than the quadrature error.

## Failure modes and extensions

- **Barrier top.** As $W\to\sqrt{F/\varepsilon}$, the quadrature improves because $c/h$ grows, but $S\to0$ and the semiclassical formula itself loses its justification. A wave solution is needed there.
- **Weak field.** At fixed $n$ the absolute error of $S$ tends to grow as $a/b$ falls. Choose $n$ from the error envelope, with $(2n+1)\,\mathrm{Re}\,u_0$ at least about 4; below that the envelope is unreliable, and between 4 and 6 the error can still exceed it by about a quarter. Comparing $n$ with $2n$ nodes can then mislead too: at a thousandth of the field in the example, 16 and 32 nodes give errors of 0.034 and 0.044 in $S$ with the same sign, so their difference hides most of the error.
- **Exit outside the film.** If $b>d$, with $d$ the thickness, the one-electrode integral stops at $d$, where the integrand is not zero. Then $x=a+(d-a)q^2$, $0\le q\le1$, removes the one remaining endpoint root.
- **Other barriers.** If $V-E=(x-a)(b-x)g(x)$ with $g$ positive and analytic on $[a,b]$, the integrand becomes $h^2\cos^2\theta\sqrt{2mg}$, and the method carries over. In code, find $a$ and $b$ numerically and sum $h\cos\theta\sqrt{2m(V-E)}$. Inaccurate roots can make the radicand negative at the outermost nodes. The two-electrode value above was obtained in this way.

The main values are in the numerical output below.

## Computed values

```
barrier height 3.0 eV; field 5.0 MV/cm
optical permittivity 2.1; static 2.7; mass 0.5 m_e
film thickness 200 angstrom = 20 nm
field in atomic units 9.7235e-04
image lowering of barrier top 0.5855 eV
barrier top above Fermi level 2.4145 eV
inner turning point a 0.5770 angstrom
outer turning point b 59.423 angstrom = 5.942 nm
midpoint c 30.000 angstrom; half-width h 29.423 angstrom
action S, reference quadrature 23.5846894163 (units of hbar)
action S, sine rule, 80 nodes 23.5846894163 (units of hbar)
triangular action without image 25.0983 (units of hbar)
exponent 2S 47.1694; transmission exp(-2S) 3.270e-21
relative error: nodes, plain rule in x, sine rule
    8  3.0e-03  4.6e-05
   16  4.7e-04  2.1e-07
   24  1.3e-04  1.0e-09
   32  5.4e-05  2.8e-12
nodes for relative error 1e-6: plain 121, sine 15
endpoint constant J 0.64689
plain error / predicted n^-3 error, n=100: 1.0038
plain error / predicted n^-3 error, n=200: 1.0009
decay rate Re u0 0.3584; small a/b form 0.3542
error factor per added node exp(-2 Re u0) 0.488
sine error S-G at n=24: found 2.41e-08, predicted 2.33e-08
  envelope of the predicted error at n=24: 2.44e-08
slope 2 dS/dW 25.367 per eV
2 kT dS/dW: 0.656 at 300 K, 0.826 at 378 K
2S at 3 MV/cm: 80.453
2S at 5 MV/cm: 47.169
2S at 7 MV/cm: 32.946
tunnel current at 0 K 8.07e-14 A/cm2
tunnel current at 300 K 1.88e-13 A/cm2, ratio 2.33
tunnel current at 378 K 3.75e-13 A/cm2, ratio 4.65
thermionic current at 378 K 1.1e-25 A/cm2
factors on the transmission:
  image rounding against triangle 20.64
  second electrode image 1.026
  static permittivity in image 0.547
  mass 0.4 m_e 145.4; mass 0.6 m_e 0.0111
  Schroedinger / exp(-2S) 1.212 at 5 MV/cm, 1.208 at 7 MV/cm
  metal floor used there 7 eV below Fermi level
trapped sheet 1e+12 per cm2 at mid-film: field drop 0.335 MV/cm
  its factor 0.0278
hop to a trap at half the action: gain exp(S) 1.7e+10
share of action within 3 angstrom of metal 4.82 percent
rough breakdown field 7 MV/cm; fraction used 0.71
```
